# Why one antimony diffusivity ratio permits two interstitial supersaturations: test program

```python
# Result under test: antimony in silicon with interstitial fraction f = 0.02
# and relative diffusivity d = D/D* = 0.30 permits two interstitial
# supersaturations s = C_I/C_I*, near 4.8 and 10.2, when s*v = 1.
# v = C_V/C_V* is the vacancy ratio; D* is the inert diffusivity.
# f is the share of D* carried by interstitials; r is the strength of vacancy
# exchange with surfaces relative to recombination at equilibrium.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import bmat, diags, identity
from scipy.sparse.linalg import splu

f, d = 0.02, 0.30


def ratio(s, frac=f, r=0.0):
    """Relative diffusivity with the steady vacancy ratio."""
    return frac * s + (1 - frac) * (1 + r) / (s + r)


def crossings(func, target):
    """All supersaturations above one at which func equals target."""
    grid = np.geomspace(1.0001, 1000.0, 4000)
    gap = np.array([func(s) - target for s in grid])
    places = np.where(gap[:-1] * gap[1:] < 0)[0]
    return [brentq(lambda s: func(s) - target, grid[j], grid[j + 1])
            for j in places]


# Two roots: numerical search against the quadratic formula.
disc = d**2 - 4 * f * (1 - f)
low = (d - np.sqrt(disc)) / (2 * f)
high = (d + np.sqrt(disc)) / (2 * f)
found = crossings(ratio, d)
assert len(found) == 2
assert np.allclose(found, [low, high], rtol=1e-9)
assert abs(low - 4.8) < 0.05 and abs(high - 10.2) < 0.05

# Minimum of the curve, absence of roots below it, and return to one.
best = minimize_scalar(ratio, bounds=(1, 50), method="bounded",
                       options={"xatol": 1e-9})
d_min = 2 * np.sqrt(f * (1 - f))
s_min = np.sqrt((1 - f) / f)
assert abs(best.fun - d_min) < 1e-10
assert abs(best.x - s_min) < 1e-4
assert len(crossings(ratio, 0.99 * d_min)) == 0
s_return = brentq(lambda s: ratio(s) - 1, s_min, 1000)
assert abs(s_return - (1 - f) / f) < 1e-8
shares = [f * s / d for s in found]
assert abs(sum(shares) - 1) < 1e-9


def spreading(s, v, rate_i, rate_v, step):
    """Diffusivity from variance growth of dopants plus mobile pairs.
    Pair dissociation rate is one; lengths and times are dimensionless."""
    n, dx = 161, 0.5
    x = (np.arange(n) - n // 2) * dx
    lap = diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(n, n)) / dx**2
    eye = identity(n)
    ki, kv = rate_i * s, rate_v * v
    generator = bmat([[-(ki + kv) * eye, eye, eye],
                      [ki * eye, 0.5 * lap - eye, None],
                      [kv * eye, None, lap - eye]])
    solver = splu((identity(3 * n) - step * generator).tocsc())
    state = np.zeros(3 * n)
    state[n // 2] = 1.0
    variance = []
    for count in range(1, 101):
        state = solver.solve(state)
        if count in (50, 100):
            variance.append(np.sum(state.reshape(3, n) * x**2))
    return (variance[1] - variance[0]) / (2 * 50 * step)


# Additive law from transport; f is measured by closing the vacancy route.
# Tolerances allow for the small fraction of dopants held in pairs.
rate_v = 1e-4
rate_i = 2 * rate_v * f / (1 - f)
inert = spreading(1, 1, rate_i, rate_v, 200.0)
f_sim = spreading(1, 0, rate_i, rate_v, 200.0) / inert
assert abs(f_sim - f) < 1e-5
simulated = [spreading(s, 1 / s, rate_i, rate_v, 200.0) / inert
             for s in (low, high)]
assert np.allclose(simulated, d, rtol=3e-4)
crowd = 3000
crowded = (spreading(low, 1 / low, crowd * rate_i, crowd * rate_v, 0.5)
           / spreading(1, 1, crowd * rate_i, crowd * rate_v, 0.5))
assert crowded > 1.1 * d  # the law must fail when many dopants are paired


def defect_end(r):
    """Late defect ratios under constant interstitial injection."""
    loss, density_ratio = 0.5, 0.1
    injection = loss * (low - 1)

    def rhs(t, y):
        i, v = y
        return [injection - density_ratio * (i * v - 1) - loss * (i - 1),
                -(i * v - 1) - r * (v - 1)]
    return solve_ivp(rhs, (0, 200), [1, 1], method="LSODA",
                     rtol=1e-10, atol=1e-12).y[:, -1]


i_end, v_end = defect_end(0.0)
product_closed = i_end * v_end
assert abs(product_closed - 1) < 1e-6
r_test = 0.05
i_open, v_open = defect_end(r_test)
product_open = i_open * v_open
assert abs(v_open - (1 + r_test) / (i_open + r_test)) < 1e-6
assert product_open > 1.01

# Sensitivity: finite difference of searched roots against the derivative.
h = 1e-5
up = crossings(ratio, d + h)
down = crossings(ratio, d - h)
slopes = [(a - b) / (2 * h) for a, b in zip(up, down)]
assert np.allclose(slopes, [s / (2 * f * s - d) for s in found], rtol=1e-4)
roots_dm = crossings(ratio, d - 0.01)
roots_dp = crossings(ratio, d + 0.01)

# Uncertain interstitial fraction and its largest permitted value.
f_alt = 0.01
roots_f = crossings(lambda s: ratio(s, f_alt), d)
f_max = (1 - np.sqrt(1 - d**2)) / 2
assert len(crossings(lambda s: ratio(s, 0.99 * f_max), d)) == 2
assert len(crossings(lambda s: ratio(s, 1.01 * f_max), d)) == 0

# Vacancy exchange with surfaces and the strength that removes both roots.
roots_r = crossings(lambda s: ratio(s, f, r_test), d)
r_max = brentq(lambda r: 2 * np.sqrt(f * (1 - f) * (1 + r)) - f * r - d,
               0, 1)
assert len(crossings(lambda s: ratio(s, f, 0.98 * r_max), d)) == 2
assert len(crossings(lambda s: ratio(s, f, 1.02 * r_max), d)) == 0

# Delayed recombination: time 1/(k C_I*) is one percent of the anneal.
delay = 0.01
delay_shift = []
for s in found:
    run = solve_ivp(lambda t, y: [1 - s * y[0], y[0]], (0, 1 / delay),
                    [1, 0], method="LSODA", rtol=1e-10, atol=1e-12)
    extra = run.y[1, -1] * delay - 1 / s
    assert abs(extra - (1 - 1 / s) * delay / s) < 1e-7
    delay_shift.append((1 - f) * extra)

# Supersaturation excess falling as time^(-1/4), averaged over the anneal.
nodes, weights = np.polynomial.legendre.leggauss(60)
u = (nodes + 1) / 2
w = 2 * weights * u**3  # time fraction is u**4


def averaged(mean_s):
    return np.sum(w * ratio(1 + (mean_s - 1) * 0.75 / u))


assert abs(np.sum(w * 0.75 / u) - 1) < 1e-12
mean_ratio = [averaged(s) for s in found]
assert min(mean_ratio) > d
roots_decay = crossings(averaged, d)
assert len(roots_decay) == 2

# Worked anneal, with rough material parameters. The diffusivity here is the
# neutral-defect term alone; the total intrinsic D* of antimony at 1000 C is
# about 2.5 times larger, and the added variances scale with it.
temp_c, hours = 1000.0, 4.0
kelvin = temp_c + const.zero_Celsius
kt_ev = const.k * kelvin / const.e
d0_cm2, barrier_ev = 0.2, 3.65
d_inert = d0_cm2 * np.exp(-barrier_ev / kt_ev)
var_inert = 2 * d_inert * hours * 3600 * 1e14
var_ox = d * var_inert
companion_f = 0.98
companion = [ratio(s, companion_f) for s in found]

depth_um, decay_um = 0.5, 25.0
depth_shift = [ratio(1 + (s - 1) * np.exp(-depth_um / decay_um)) - d
               for s in found]
peak, n_i = 1e18, 1e19
n_rel = peak / (2 * n_i) + np.sqrt((peak / (2 * n_i))**2 + 1)
film_mpa, film_nm, wafer_um, vol_nm3 = 300.0, 100.0, 500.0, 0.02
si_mpa = 4 * film_mpa * film_nm / (wafer_um * 1000)
stress_kt = si_mpa * 1e6 * vol_nm3 * 1e-27 / (const.k * kelvin)


def pair(values, digits=3):
    return " and ".join(f"{value:.{digits}f}" for value in values)


print(f"interstitial fraction f: {f:.2f}")
print(f"relative diffusivity d: {d:.2f}")
print(f"discriminant: {disc:.4f}, square root {np.sqrt(disc):.4f}")
print("supersaturations s:", pair(found))
print("vacancy ratios 1/s:", pair([1 / s for s in found], 4))
print("interstitial shares f s/d:", pair(shares))
print(f"minimum d: {d_min:.3f} at s = {s_min:.3f}")
print(f"s where d returns to 1: {s_return:.2f}")
print(f"f from transport simulation: {f_sim:.5f}")
print("d from transport at the roots:", pair(simulated, 5))
print(f"d at low root, many dopants paired: {crowded:.3f}")
print(f"s*v from kinetics, r = 0: {product_closed:.6f}")
print(f"s*v from kinetics, r = {r_test:.2f}: {product_open:.4f}")
print("slopes ds/dd:", pair(slopes, 1))
print(f"temperature: {temp_c:.0f} C, time: {hours:.0f} h")
print(f"thermal energy kT: {kt_ev:.4f} eV")
print(f"neutral-defect D prefactor: {d0_cm2:.1f} cm2/s")
print(f"neutral-defect D activation energy: {barrier_ev:.2f} eV")
print(f"inert diffusivity, neutral-defect term only: {d_inert:.2e} cm2/s")
print(f"added variance from this term, inert: {var_inert:.0f} nm2")
print(f"the same variance times d, oxidizing: {var_ox:.0f} nm2")
print(f"companion interstitial fraction: {companion_f:.2f}")
print("companion D/D* at the roots:", pair(companion, 2))
print(f"roots for d = {d - 0.01:.2f}:", pair(roots_dm, 2))
print(f"roots for d = {d + 0.01:.2f}:", pair(roots_dp, 2))
print(f"roots for f = {f_alt:.2f}:", pair(roots_f, 2))
print(f"largest f with a solution: {f_max:.4f}")
print(f"roots for r = {r_test:.2f}:", pair(roots_r, 2))
print(f"largest r with a solution: {r_max:.3f}")
print(f"recombination time / anneal time: {delay:.2f}")
print("shift of d from this delay:", pair(delay_shift, 5))
print("mean d with t^(-1/4) excess:", pair(mean_ratio, 4))
print("mean s giving d with this decay:", pair(roots_decay, 2))
print(f"layer depth: {depth_um:.1f} um")
print(f"rough decay length of excess: {decay_um:.0f} um")
print("shift of d from depth decay:", pair(depth_shift, 5))
print(f"peak antimony: {peak:.0e} cm-3")
print(f"rough intrinsic density n_i: {n_i:.0e} cm-3")
print(f"electron density n/n_i: {n_rel:.3f}")
print(f"rough oxide stress: {film_mpa:.0f} MPa")
print(f"oxide: {film_nm:.0f} nm, wafer: {wafer_um:.0f} um")
print(f"stress in silicon under film: {si_mpa:.2f} MPa")
print(f"rough activation volume: {vol_nm3:.2f} nm3")
print(f"stress work / kT: {stress_kt:.1e}")
print("finished without a failed check")
```

Running it gives:

```
interstitial fraction f: 0.02
relative diffusivity d: 0.30
discriminant: 0.0116, square root 0.1077
supersaturations s: 4.807 and 10.193
vacancy ratios 1/s: 0.2080 and 0.0981
interstitial shares f s/d: 0.320 and 0.680
minimum d: 0.280 at s = 7.000
s where d returns to 1: 49.00
f from transport simulation: 0.02000
d from transport at the roots: 0.30002 and 0.30002
d at low root, many dopants paired: 0.351
s*v from kinetics, r = 0: 1.000000
s*v from kinetics, r = 0.05: 1.0392
slopes ds/dd: -44.6 and 94.6
temperature: 1000 C, time: 4 h
thermal energy kT: 0.1097 eV
neutral-defect D prefactor: 0.2 cm2/s
neutral-defect D activation energy: 3.65 eV
inert diffusivity, neutral-defect term only: 7.12e-16 cm2/s
added variance from this term, inert: 2050 nm2
the same variance times d, oxidizing: 615 nm2
companion interstitial fraction: 0.98
companion D/D* at the roots: 4.72 and 9.99
roots for d = 0.29: 5.36 and 9.14
roots for d = 0.31: 4.42 and 11.08
roots for f = 0.01: 3.78 and 26.22
largest f with a solution: 0.0230
roots for r = 0.05: 5.20 and 9.75
largest r with a solution: 0.175
recombination time / anneal time: 0.01
shift of d from this delay: 0.00161 and 0.00087
mean d with t^(-1/4) excess: 0.3090 and 0.3053
mean s giving d with this decay: 5.26 and 9.64
layer depth: 0.5 um
rough decay length of excess: 25 um
shift of d from depth decay: 0.00174 and -0.00189
peak antimony: 1e+18 cm-3
rough intrinsic density n_i: 1e+19 cm-3
electron density n/n_i: 1.051
rough oxide stress: 300 MPa
oxide: 100 nm, wafer: 500 um
stress in silicon under film: 0.24 MPa
rough activation volume: 0.02 nm3
stress work / kT: 2.7e-04
finished without a failed check
```
